\section*{Why a flat spread of pinning barriers gives logarithmic fatigue}

\section{From one region to the whole film}

\textbf{Q.} I cycle a hafnia capacitor and plot the switchable polarization against the logarithm of the cycle number. After wake-up the points fall near a straight line. If each region of the film is pinned with exponential kinetics, why is the total not exponential too?

\textbf{A.} In the model used here, because the regions do not share one rate. Take a region with barrier $E$ and let its pinning rate per cycle be
\begin{equation}
r(E)=r_0\,e^{-E/kT},\qquad r_0=\nu t_{\mathrm a},
\end{equation}
where $\nu$ is the attempt frequency and $t_{\mathrm a}$ the time per cycle at the polarity that drives pinning. The barrier is the effective one at the working field. The probability of surviving one cycle is $e^{-r}$, the same in every cycle, so the probability of surviving $N$ cycles is $(e^{-r})^N=e^{-rN}$.

I assume that regions are independent, carry equal polarization, and stay pinned. Then $2P_r(N)=2P_r(0)\,[1-F(N)]$, where $F$ is the pinned fraction and $N$ is counted on the woken-up film. For barriers uniform between $E_a$ and $E_b$, with $W=E_b-E_a$,
\begin{equation}
F(N)=\frac1W\int_{E_a}^{E_b}\left[1-e^{-r(E)N}\right]dE .
\end{equation}
Use $x=r(E)N$ as the variable. Since $\ln x=\ln(r_0N)-E/kT$, we have $dE=-kT\,dx/x$. The minus sign exchanges the limits:
\begin{equation}
F(N)=\frac{kT}{W}\int_{r_bN}^{r_aN}\frac{1-e^{-x}}{x}\,dx ,
\label{eq:F}
\end{equation}
with $r_a=r(E_a)$ the fastest rate and $r_b=r(E_b)$ the slowest. The factor $1/x$ is the origin of the logarithm: a flat density in barrier is a density proportional to $1/r$ in rate, which puts equal numbers of regions in each decade of rate.

\textbf{Q.} Where does the straight line appear in that integral?

\textbf{A.} Differentiate with respect to $\ln N$. Each limit is proportional to $N$, so a limit $x$ contributes $x\,(1-e^{-x})/x=1-e^{-x}$. Subtracting the lower from the upper,
\begin{equation}
\frac{dF}{d\ln N}=\frac{kT}{W}\left(e^{-r_bN}-e^{-r_aN}\right).
\label{eq:slope}
\end{equation}
When $1/r_a\ll N\ll1/r_b$, the first exponential is near one and the second near zero. The slope is then $kT/W$, and the loss per cycle is $dF/dN=kT/(WN)$. Later cycles do less damage because the easily pinned regions are already gone.

\textbf{Q.} Can you also give the offset of the line and its error?

\textbf{A.} Define $\mathrm{Ein}(x)=\int_0^x(1-e^{-t})\,dt/t$, so that $F=(kT/W)[\mathrm{Ein}(r_aN)-\mathrm{Ein}(r_bN)]$. Split the integral at $t=1$ and write $\mathrm E_1(x)=\int_x^\infty e^{-t}dt/t$:
\begin{equation}
\mathrm{Ein}(x)=\ln x+\mathrm E_1(x)+\left[\int_0^1\frac{1-e^{-t}}{t}dt-\int_1^\infty\frac{e^{-t}}{t}dt\right].
\end{equation}
Integrate both terms in the bracket by parts, with $1/t$ as the derivative of $\ln t$. The boundary terms vanish, and the bracket becomes
\begin{equation}
-\int_0^1e^{-t}\ln t\,dt-\int_1^\infty e^{-t}\ln t\,dt=-\int_0^\infty e^{-t}\ln t\,dt=\gamma ,
\end{equation}
which is Euler's constant, $0.5772$. Hence
\begin{equation}
F=\frac{kT}{W}\left[\ln(r_aN)+\gamma\right]+\frac{kT}{W}\left[\mathrm E_1(r_aN)-\mathrm{Ein}(r_bN)\right].
\label{eq:log}
\end{equation}
The second term is the error of the logarithmic law. Its two parts are small inside the window, because $\mathrm E_1(x)<e^{-x}/x$ (replace $1/t$ by $1/x$) and $\mathrm{Ein}(y)<y$ (use $1-e^{-t}<t$).

Outside the window the law fails. For $N\ll1/r_a$, $\mathrm{Ein}(x)\approx x$ gives $F\approx(kT/W)(r_a-r_b)N$, linear in $N$. For $N\gtrsim1/r_b$ with $r_aN\gg1$, the difference of the two $\mathrm{Ein}$ functions is $\ln(r_a/r_b)-\mathrm E_1(r_bN)$. Since $\ln(r_a/r_b)=W/kT$, this gives $F\approx1-(kT/W)\,\mathrm E_1(r_bN)$, which saturates at one.

\textbf{Q.} Is there a picture behind the formula?

\textbf{A.} Insert $\ln r_a=\ln r_0-E_a/kT$ into the logarithmic law:
\begin{equation}
F\approx\frac{E^*-E_a}{W},\qquad E^*(N)=kT\left[\ln(r_0N)+\gamma\right].
\end{equation}
It is as if all barriers below a front $E^*$ were pinned and all above it were free. The front climbs by $kT\ln10$ per decade of cycles. A flat distribution offers it the same number of new regions in each decade.

\section{What broad and flat must mean}

\textbf{Q.} How broad is broad enough?

\textbf{A.} Let $w=W/kT$ and $y=r_bN$, so $r_aN=ye^w$. The slope relative to $kT/W$ is $s=e^{-y}-e^{-ye^w}$. Setting $ds/dy=0$ gives $e^{-y}=e^{w}e^{-ye^w}$, or $y=w/(e^w-1)$. At that point $e^{-ye^w}=e^{-y-w}$, and therefore
\begin{equation}
s_{\max}=\exp\left(-\frac{w}{e^w-1}\right)\left(1-e^{-w}\right).
\end{equation}
Both factors grow with $w$. The slope comes within 5\% of $kT/W$ at some cycle number if $w\ge4.72$, which is $0.122$~eV at 300~K. That is the threshold for a single point; once the window spans a decade or more, each additional decade needs another $kT\ln10$ of width.

\textbf{Q.} Would any wide range of rates do?

\textbf{A.} No. Keep the same extreme rates but distribute the regions uniformly in $r$. With $r_b\ll r_a$ and $x=r_aN$,
\begin{equation}
F\approx\frac1{r_a}\int_0^{r_a}(1-e^{-rN})\,dr=1-\frac{1-e^{-x}}{x}.
\end{equation}
About nine tenths of the regions now lie in the fastest decade of rate. For the parameters used below, the rise from 10\% to 90\% pinned takes 1.67 decades of $N$. A single barrier needs $rN$ to go from $\ln(10/9)$ to $\ln10$, which is 1.34 decades. The flat barrier distribution takes 8.09.

\textbf{Q.} And if the barriers form a smooth hump instead of a plateau?

\textbf{A.} For a density $g(E)$, differentiating $1-e^{-x}$ with respect to $\ln N$ gives $xe^{-x}$, so
\begin{equation}
\frac{dF}{d\ln N}=\int g(E)\,xe^{-x}\,dE=kT\int_0^\infty g\bigl(E(x)\bigr)e^{-x}dx ,
\end{equation}
with $E(x)=kT[\ln(r_0N)-\ln x]$ and the limits extended because $g$ vanishes far away. Under the weight $e^{-x}$, the average of $x^s$ is $\Gamma(1+s)$, and $\ln\Gamma(1+s)=-\gamma s+\pi^2s^2/12+\dots$. So $\ln x$ has mean $-\gamma$ and variance $\pi^2/6$. The mean of $E$ is thus $E^*$ and its variance $(\pi kT)^2/6$. Expanding $g$ about $E^*$ removes the linear term and leaves
\begin{equation}
\frac{dF}{d\ln N}\approx kT\left[g(E^*)+\frac{\pi^2}{12}(kT)^2g''(E^*)\right].
\end{equation}
For independent regions with fixed barriers, the fatigue slope reads out the barrier density at the front, blurred over about $1.3\,kT$. A measured straight line does not by itself prove a flat distribution: a single barrier that rises in proportion to the pinned fraction can also give a nearly straight line, provided its total rise is many $kT$ (with the parameters used below, a rise of 0.6~eV from 0.65~eV gives a loss per decade that drifts only from 3.75 to 3.57~$\mu$C/cm$^2$ between $10^4$ and $10^9$ cycles; a rise of 0.1~eV gives no line). If the regions are independent and their barriers fixed, a straight line needs a density that is flat, apart from fine structure removed by the blur, over the energies that the front crosses during the measurement and about $3\,kT$ beyond each end. A plateau that stopped exactly at the first and last front energies would give only about half the slope there.

\textbf{Q.} My film may have a few distinct defect types. Do I then see steps?

\textbf{A.} That depends on their spacing $d$ and on their number. For a long ladder of equally weighted, equally spaced levels, the slope relative to its mean is $S(L)=\delta\sum_jh(L-j\delta)$, with $L=\ln N$ up to a constant, $\delta=d/kT$ and $h(u)=e^u\exp(-e^u)$. It has period $\delta$. Its first Fourier coefficient joins the sum over periods into one integral; with $x=e^u$,
\begin{equation}
c_1=\int_{-\infty}^{\infty}h(u)\,e^{-2\pi iu/\delta}du=\int_0^\infty x^{-2\pi i/\delta}e^{-x}dx=\Gamma\left(1-\frac{2\pi i}{\delta}\right).
\end{equation}
The ripple amplitude $2|c_1|$ is 53\% for levels $4kT$ apart, 6.4\% for $2kT$ and 0.065\% for $kT$. Each exponential step is wide enough on a logarithmic axis to merge with close neighbours. Merging gives a straight line only if the levels together span many $kT$; a few close levels give one broad step. Three levels $2kT$ apart hold the slope within 10\% of the ladder value for only 1.4 decades, and three levels $kT$ apart reach at most 83\% of it.

\section{A 10 nm capacitor}

\textbf{Q.} Please put in numbers for my kind of device.

\textbf{A.} Take a 10~nm Hf$_{0.5}$Zr$_{0.5}$O$_2$ film at 3~MV/cm and 300~K, with a woken-up $2P_r$ of 40~$\mu$C/cm$^2$. Let $\nu=10^{13}$~s$^{-1}$ and $t_{\mathrm a}=10~\mu$s in a $20~\mu$s period, so $r_0=10^8$. The model barriers run from 0.65 to 1.25~eV. Then $W/kT=23.21$ and $r_a=1.204\times10^{-3}$ per cycle. The loss per decade is
\begin{equation}
40\times\frac{\ln10}{23.21}=3.97~\mu\mathrm{C/cm^2}.
\end{equation}
At $N=10^6$,
\begin{equation}
F=\frac{\ln(1204)+0.577}{23.21}=0.330,\qquad 2P_r=26.8~\mu\mathrm{C/cm^2}.
\end{equation}
The polarization falls from 34.7 at $10^4$ cycles to 14.9~$\mu$C/cm$^2$ at $10^9$. In that range the logarithmic law differs from the full average by at most $1.7\times10^{-4}~\mu$C/cm$^2$. For these parameters, visible curvature would have to come from something other than the ends of the distribution.

The slope stays within 5\% of $kT/W$ from $2.5\times10^3$ to $5.1\times10^{11}$ cycles. Gaussian barriers with the same mean and standard deviation would instead lose 2.45, 5.23 and 4.91~$\mu$C/cm$^2$ per decade at $10^4$, $10^7$ and $10^9$ cycles, as the front climbs the hump and passes its top.

\textbf{Q.} How far should I trust this for a real film?

\textbf{A.} The thickness, field and initial polarization are roughly typical of such capacitors. The barrier range is a model choice, not a measurement, and real films may fatigue much less or break down first. Wake-up breaks the assumption of a fixed starting polarization. Suppose it still adds 4~$\mu$C/cm$^2$ as $1-e^{-N/N_w}$ with $N_w=10^4$. Its slope per decade at $N_w$ is $4\ln10/e=3.39$, so the net slope there is only $-0.58~\mu$C/cm$^2$ per decade. At $10^5$ it is $-3.96$, and the fatigue line has emerged.

Breakdown limits the other end. With an assumed Weibull scale of $10^{10}$ cycles and shape 1.5, 3.1\% of devices have failed by $10^9$ cycles and 63\% by $10^{10}$. Under that assumption most devices fail before the slow end of the window, which would take 118 days to reach.

\textbf{Q.} What about heat and errors in the field?

\textbf{A.} For the two changes sized here, heating to 85~$^\circ$C matters more than a field error of 10\%; how much more depends on how the field acts on the barriers. At fixed $r_0N$ the front energy is proportional to $T$. At 85~$^\circ$C and $10^9$ cycles it moves from 1.027 to $1.027\times358.15/300=1.226$~eV, less than $kT$ below the upper edge. The full formula, needed so close to the edge, gives $2P_r=2.1~\mu$C/cm$^2$ instead of 14.9.

For the field, suppose a charge $2e$ moves 0.15~nm to the saddle point. The barrier is lowered by $2\times0.15\times0.3=0.09$~eV. A field 10\% higher lowers all barriers by a further 0.009~eV, which brings fatigue forward by 0.15 decades and costs 0.60~$\mu$C/cm$^2$ at a given $N$; the slope is unchanged. Both results, and the wide gap between heat and field, rest on this lowering being small and the same for all regions. If the barriers instead scaled as the inverse of the field, a 10\% higher field would act like a 10\% higher temperature: the slope would rise by 10\% and the cost at $10^9$ cycles would be about 6.8~$\mu$C/cm$^2$, still less than the 12.8~$\mu$C/cm$^2$ that heating costs. At the opposite polarity the barrier is raised instead, and the rate is smaller by a factor $9.5\times10^{-4}$. This is why I counted pinning at one polarity only; recovery at the other is a separate question, taken up next.

\textbf{Q.} Pinned regions could recover, or help to pin their neighbours. Does the logarithm survive?

\textbf{A.} In simple versions of both, yes. Let recovery have rate $\epsilon r$, with $\epsilon=e^{-D/kT}$ for a pinned state lower by $D$. The pinned probability $p$ of one region obeys $dp/dN=r(1-p)-\epsilon rp$, so
\begin{equation}
p=\frac{1-e^{-(1+\epsilon)rN}}{1+\epsilon}.
\end{equation}
Averaging replaces $F(N)$ by $F((1+\epsilon)N)/(1+\epsilon)$. For $D=0.10$~eV the slope falls by 2\%, provided that recovery at the opposite polarity is negligible. For the charge hop above, with the saddle point midway between the two sites, it is not: reversing the field lowers the return barrier by $0.18$~eV. With equal times at both polarities, $\epsilon$ in the slope factor $1/(1+\epsilon)$ is then replaced by $\epsilon\,e^{0.18\,\mathrm{eV}/kT}\approx22$, and the slope falls by 96\%. The line survives, but fatigue nearly disappears. A pinned state $0.30$~eV deep at the driving polarity would reduce the loss of slope to 1\%, so for such a hop the assumption that regions stay pinned needs deep pinned states.

For cooperation, let all barriers drop by $\lambda F$, with $\lambda<W$. All rates gain the factor $e^{\lambda F/kT}$, so $N$ is replaced by an effective count $s$ with $ds/dN=e^{\lambda F/kT}$. In the window $F=(kT/W)\ln(cs)$ with $c=r_ae^\gamma$, and
\begin{equation}
\frac{ds}{dN}=(cs)^{\lambda/W}\quad\Rightarrow\quad s^{1-\lambda/W}\propto N
\end{equation}
once the integration constant is negligible. Then $\ln s$ grows as $\ln N/(1-\lambda/W)$, and the slope becomes $kT/(W-\lambda)$. With $\lambda=0.03$~eV the loss per decade rises from 3.97 to 4.18~$\mu$C/cm$^2$.

\textbf{Q.} Two small capacitors on one chip give different curves. Does that contradict the model?

\textbf{A.} Not by itself. With $M$ independent regions whose barriers are drawn at random from the distribution for each capacitor, the pinned fraction has standard deviation $\sqrt{F(1-F)/M}$. For $M=100$ and $N=10^6$ this is $\sqrt{0.330\times0.670/100}=0.047$, or 1.9~$\mu$C/cm$^2$. A random simulation of 2000 such capacitors gave 1.87. The straight line belongs to the average over many regions; a small device follows it in random steps. The remaining values are in the numerical output below.

\section*{Numbers as computed}
\begin{verbatim}
Film thickness 10 nm, field 3.0 MV/cm
Voltage amplitude: 3.0 V
Temperature 300 K, kT = 0.02585 eV
Attempt frequency: 1e+13 1/s
Active time 10 us, period 20 us
Attempts per cycle r0: 1.0e+08
Barriers: 0.65 to 1.25 eV, width 0.60 eV
Width W/kT: 23.21; in decades of rate: 10.08
Fastest rate: 1.204e-03 per cycle
Slowest rate: 1.002e-13 per cycle
Front advance per decade: 0.0595 eV
Initial woken-up 2Pr: 40.0 uC/cm2
Pinned fraction per decade: 0.0992
2Pr loss per decade: 3.968 uC/cm2
N=1e4: front 0.7292 eV, F 0.1321, 2Pr 34.72 uC/cm2
N=1e5: front 0.7888 eV, F 0.2313, 2Pr 30.75 uC/cm2
N=1e6: front 0.8483 eV, F 0.3305, 2Pr 26.78 uC/cm2
N=1e7: front 0.9078 eV, F 0.4297, 2Pr 22.81 uC/cm2
N=1e8: front 0.9673 eV, F 0.5289, 2Pr 18.84 uC/cm2
N=1e9: front 1.0269 eV, F 0.6281, 2Pr 14.88 uC/cm2
Largest log-law error, 1e4-1e9: 1.7e-04 uC/cm2
5% slope window: 2.49e+03 to 5.12e+11 cycles
Time to 1e9 cycles: 5.56 h
Time to window end: 118 days
Least width for 5% slope: 4.72 kT = 0.122 eV
10-90% rise, one barrier: 1.34 decades
10-90% rise, flat in rate: 1.67 decades
10-90% rise, flat in barrier: 8.089 decades
Same rise, sharp-front estimate: 8.064 decades
Slope ripple, levels 1 kT apart: +/-0.065 %
Slope ripple, levels 2 kT apart: +/-6.391 %
Slope ripple, levels 4 kT apart: +/-53.286 %
Gaussian barriers: mean 0.95 eV, sigma 0.1732 eV
Gaussian loss per decade at 1e+04: 2.45 uC/cm2
Gaussian loss per decade at 1e+07: 5.23 uC/cm2
Gaussian loss per decade at 1e+09: 4.91 uC/cm2
Scatter, 100 regions, N=1e6: 1.87 uC/cm2
Unpinning, depth 0.10 eV: epsilon 0.0209, slope factor 0.9795
Cooperation 0.03 eV: loss per decade 4.177 uC/cm2
Field lowering, 2e over 0.15 nm: 0.090 eV
10% higher field: 0.151 decades earlier, 0.60 uC/cm2 lost
Opposite/active polarity rate ratio: 9.5e-04
Wake-up: gain 4 uC/cm2, scale 1e+04 cycles
Net 2Pr slope at 1e4: -0.58 uC/cm2 per decade
Net 2Pr slope at 1e5: -3.96 uC/cm2 per decade
At 358.15 K: loss per decade 4.74 uC/cm2
At 358.15 K: 2Pr after 1e9 = 2.10 uC/cm2
Breakdown: Weibull scale 1e+10 cycles, shape 1.5
Broken by 1e9: 3.1 %; by 1e10: 63.2 %
\end{verbatim}
